**Decay constant and polarization reversal in a Rice–Mele tunnel barrier**

In the central gap, the decay constant κ obeys cosh κa = (Δ² + t₁² + t₂² − E²)/(2|t₁t₂|), and exchanging the hoppings t₁ and t₂ leaves it unchanged while reversing the polarization. Here a is the cell length, ±Δ are the site energies, and E is measured from midgap. The program asserts the decay law against eigenvalues of the site equations for random parameters and both signs of t₁t₂. It also asserts that the band-centre shift obtained from a Wilson loop reverses sign on exchange and agrees with an integral along the switching path. Matrix inversion is compared with the closed-form film transmission, and equal contacts are shown to give equal transmission in the two states of a film that has the same kind of site at both ends. A long film with a weak field is used to test the leading field law. For the example, κ is 2.84 nm⁻¹ in both states, and unequal contacts give a transmission ratio of 1.06 at every thickness printed. A reversing field of 1 MV/cm, with alignment pinned at the left contact, raises that ratio to 3.6 in a 2.4 nm film.

## Program and output

```python
# Result under test: in the central gap of a Rice-Mele chain the decay constant
# kappa obeys cosh(kappa*a) = (D^2 + t1^2 + t2^2 - E^2) / (2 |t1 t2|),
# and exchanging t1 and t2 reverses polarization but leaves kappa unchanged.
# Symbols: a cell length; +D, -D energies of sites A, B; t1 hopping A-B within
# a cell; t2 hopping B-A to the next cell; E energy from midgap;
# gl, gr wide-band contact widths at the left and right end sites (both A).
# State "+" has (t1, t2) = (strong, weak); state "-" has them exchanged.
# Energies are in eV and lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad


def decay_per_cell(E, D, t1, t2):
    return np.arccosh((D**2 + t1**2 + t2**2 - E**2) / (2 * abs(t1 * t2)))


def cell_transfer(E, D, t1, t2):
    # maps (b of previous cell, a) to (b, a of next cell)
    first = np.array([[0, 1], [-t2 / t1, (E - D) / t1]])
    second = np.array([[0, 1], [-t1 / t2, (E + D) / t2]])
    return second @ first


def chain_parts(D, t1, t2, cells, potential=None):
    site = D * (-1.0) ** np.arange(2 * cells + 1)
    if potential is not None:
        site = site + potential
    return site, np.tile([t1, t2], cells)


def log_transmission(E, D, t1, t2, cells, gl, gr, potential=None):
    # end-to-end Green function from pivots of the tridiagonal matrix
    site, hop = chain_parts(D, t1, t2, cells, potential)
    diagonal = (E - site).astype(complex)
    diagonal[0] += 0.5j * gl
    diagonal[-1] += 0.5j * gr
    pivot = diagonal[0]
    log_det = np.log(abs(pivot))
    for i in range(1, len(site)):
        pivot = diagonal[i] - hop[i - 1] ** 2 / pivot
        log_det += np.log(abs(pivot))
    return np.log(gl * gr) + 2 * np.sum(np.log(abs(hop))) - 2 * log_det


def dense_transmission(E, D, t1, t2, cells, gl, gr):
    site, hop = chain_parts(D, t1, t2, cells)
    matrix = np.diag((E - site).astype(complex))
    matrix -= np.diag(hop, 1) + np.diag(hop, -1)
    matrix[0, 0] += 0.5j * gl
    matrix[-1, -1] += 0.5j * gr
    return gl * gr * abs(np.linalg.inv(matrix)[0, -1]) ** 2


def contact_terms(E, D, t1, t2, gl, gr):
    common = 0.5j * (E + D) / (t1 * t2)
    return t2 / t1 + common * gl, t1 / t2 + common * gr


def formula_transmission(E, D, t1, t2, cells, gl, gr):
    u = decay_per_cell(E, D, t1, t2)
    al, ar = contact_terms(E, D, t1, t2, gl, gr)
    U = lambda n: np.sinh((n + 1) * u) / np.sinh(u)
    det = U(cells + 1) - (al + ar) * U(cells) + al * ar * U(cells - 1)
    return gl * gr * (E + D) ** 2 / (t1 * t2 * abs(det)) ** 2


def contact_factor(E, D, t1, t2, gl, gr):
    g = np.exp(-decay_per_cell(E, D, t1, t2))
    al, ar = contact_terms(E, D, t1, t2, gl, gr)
    return abs((1 - al * g) * (1 - ar * g)) ** 2


def bloch_matrix(q, D, t1, t2):
    # phases follow equally spaced positions A = 0, B = a/2; q = k*a
    h = t1 * np.exp(0.5j * q) + t2 * np.exp(-0.5j * q)
    return np.array([[D, h], [np.conj(h), -D]])


def wannier_shift(D, t1, t2, points=2000):
    # displacement of the filled-band centre from site B, in units of a
    states = [np.linalg.eigh(bloch_matrix(q, D, t1, t2))[1][:, 0]
              for q in 2 * np.pi * np.arange(points) / points]
    states.append(np.array([1, -1]) * states[0])
    loop = 1.0 + 0j
    for left, right in zip(states[:-1], states[1:]):
        loop *= np.vdot(left, right)
    centre = -np.angle(loop) / (2 * np.pi)
    return (centre - 0.5 + 0.5) % 1.0 - 0.5


def curvature_shift(D, t0, delta):
    def integrand(q, x):
        energy2 = (D**2 + 4 * t0**2 * np.cos(q / 2) ** 2
                   + 4 * x**2 * np.sin(q / 2) ** 2)
        return np.sin(q / 2) ** 2 / energy2**1.5
    area = dblquad(integrand, 0, delta, 0, 2 * np.pi)[0]
    return -t0 * D * area / (2 * np.pi)


# Rough model parameters in the regime of a Ti-O chain of BaTiO3
a, D, strong, weak, E = 0.4, 1.6, 1.5, 1.1, 0.6
gl, gr, cells = 1.0, 0.2, 6
plus, minus = (strong, weak), (weak, strong)
mean_hop, half_diff = (strong + weak) / 2, (strong - weak) / 2
edge = np.sqrt(D**2 + (strong - weak) ** 2)
u = decay_per_cell(E, D, *plus)
kappa = u / a
length = cells * a

# Decay law against eigenvalues of the site equations, both hopping signs
rng = np.random.default_rng(4)
for _ in range(200):
    d, p, r = rng.uniform(0.3, 2.0, 3)
    energy = rng.uniform(-0.95, 0.95) * np.sqrt(d**2 + (p - r) ** 2)
    for sign in (1, -1):
        for pair in ((p, sign * r), (sign * r, p)):
            lam = np.linalg.eigvals(cell_transfer(energy, d, *pair))
            assert np.all(np.real(lam) * sign < 0)
            assert np.isclose(np.log(max(abs(lam))),
                              decay_per_cell(energy, d, p, r), atol=1e-7)

# Gap edge from diagonalization over real wave vectors
bands = np.array([np.linalg.eigvalsh(bloch_matrix(q, D, *plus))
                  for q in np.linspace(0, 2 * np.pi, 401)])
assert np.isclose(bands[:, 1].min(), edge, atol=1e-10)
assert np.isclose(bands[:, 0].max(), -edge, atol=1e-10)

# Evanescent amplitude ratio b/a in each state
ratios = []
for pair in (plus, minus):
    lam, vec = np.linalg.eig(cell_transfer(E, D, *pair))
    j = np.argmin(abs(lam))
    numerical = lam[j] * vec[0, j] / vec[1, j]
    formula = (pair[0] - pair[1] * np.exp(-u)) / (E + D)
    assert np.isclose(numerical, formula, atol=1e-10)
    ratios.append(numerical)

# Polarization: Wilson loop against the integral along the switching path
shift_plus = wannier_shift(D, *plus)
shift_minus = wannier_shift(D, *minus)
assert abs(shift_plus) > 1e-3
assert np.isclose(shift_plus, -shift_minus, atol=1e-8)
# tolerance covers the finite number of wave vectors in the loop
assert np.isclose(shift_plus, curvature_shift(D, mean_hop, half_diff),
                  atol=2e-6)
to_uC_cm2 = -2 * const.e / (a * 1e-9) ** 2 * 100
pol_plus, pol_minus = shift_plus * to_uC_cm2, shift_minus * to_uC_cm2
# exchange plus sign change of D is a half-cell translation: same band centre
# relative to the low-energy site, which is now A at position 0
moved = wannier_shift(-D, *minus)
assert np.isclose((moved + 0.5 - shift_plus + 0.5) % 1.0 - 0.5, 0, atol=1e-8)

# Finite-film transmission: matrix inversion, pivots and closed form
for pair in (plus, minus):
    for n in range(1, 11):
        dense = dense_transmission(E, D, *pair, n, gl, gr)
        assert np.isclose(dense, formula_transmission(E, D, *pair, n, gl, gr),
                          rtol=1e-8, atol=0)
        assert np.isclose(np.log(dense),
                          log_transmission(E, D, *pair, n, gl, gr), atol=1e-8)
    slope = (log_transmission(E, D, *pair, 40, gl, gr)
             - log_transmission(E, D, *pair, 60, gl, gr)) / 20
    assert np.isclose(slope, 2 * u, atol=1e-9)
limit_ratio = (contact_factor(E, D, *minus, gl, gr)
               / contact_factor(E, D, *plus, gl, gr))
long_ratio = np.exp(log_transmission(E, D, *plus, 50, gl, gr)
                    - log_transmission(E, D, *minus, 50, gl, gr))
assert np.isclose(long_ratio, limit_ratio, rtol=1e-8)
assert abs(limit_ratio - 1) > 0.01

# Equal contacts: mirror-related films agree, also with a centred tilt
position = np.arange(2 * cells + 1) * a / 2
tilt = 0.1 * (position - length / 2)
for v in (0 * tilt, tilt):
    assert np.isclose(log_transmission(E, D, *plus, cells, gl, gl, v),
                      log_transmission(E, D, *minus, cells, gl, gl, -v),
                      atol=1e-10)

# Energy slope, and weak-field law in a long film pinned at the left
slope_E = -E / (strong * weak * np.sinh(u))
step = 1e-5
numerical_slope = (decay_per_cell(E + step, D, *plus)
                   - decay_per_cell(E - step, D, *plus)) / (2 * step)
assert np.isclose(slope_E, numerical_slope, rtol=1e-7)
long_cells, drop_long = 1000, 0.01
ramp = np.linspace(0, drop_long, 2 * long_cells + 1)
log_field = (log_transmission(E, D, *plus, long_cells, gl, gr, -ramp)
             - log_transmission(E, D, *minus, long_cells, gl, gr, ramp))
law = 2 * abs(slope_E) * long_cells * drop_long
# the contact prefactor does not grow with length and is removed;
# remaining end corrections are of relative order 1/long_cells
assert np.isclose(log_field - np.log(limit_ratio), law, rtol=0.02)

# Sizes of neglected effects for the example film
log_plus = log_transmission(E, D, *plus, cells, gl, gr)
log_minus = log_transmission(E, D, *minus, cells, gl, gr)
field_MV_cm = 1.0
field_eV_nm = field_MV_cm * 0.1
energy_ramp = field_eV_nm * position
field_ratio = np.exp(
    log_transmission(E, D, *plus, cells, gl, gr, -energy_ramp)
    - log_transmission(E, D, *minus, cells, gl, gr, energy_ramp))
imprint = 0.9 * half_diff
uneven = (mean_hop - imprint, mean_hop + imprint)
kappa_uneven = decay_per_cell(E, D, *uneven) / a
uneven_factor = np.exp(log_transmission(E, D, *uneven, cells, gl, gr)
                       - log_minus)
eps_optical = 5.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
image_shift = coulomb * np.log(2) / (eps_optical * length)
image_factor = np.exp(log_transmission(E + image_shift, D, *plus,
                                       cells, gl, gr) - log_plus)
temperature = 300.0
kT = const.k * temperature / const.e
x = np.linspace(-14, 14, 561)
weight = 1 / (4 * np.cosh(x / 2) ** 2)
values = np.array([np.exp(log_transmission(E + kT * y, D, *plus,
                                          cells, gl, gr)) for y in x])
thermal_factor = np.sum(weight * values) / np.sum(weight) / np.exp(log_plus)
emission = np.exp(-(edge - E) / kT)
transverse_scale = 1 / (2 * cells * abs(slope_E))

print(f"cell length a = {a:.2f} nm")
print(f"site energy D = {D:.2f} eV")
print(f"strong, weak hopping = {strong:.2f}, {weak:.2f} eV")
print(f"energy from midgap E = {E:.2f} eV")
print(f"contact widths left, right = {gl:.2f}, {gr:.2f} eV")
print(f"band edge = {edge:.4f} eV; gap = {2 * edge:.4f} eV")
print(f"barrier to upper band = {edge - E:.4f} eV")
print(f"cosh(kappa a) = {np.cosh(u):.5f} (no unit)")
print(f"kappa a = {u:.5f} (no unit)")
for name, pair in (("+", plus), ("-", minus)):
    lam = np.linalg.eigvals(cell_transfer(E, D, *pair))
    print(f"kappa, state {name}, from site equations = "
          f"{np.log(max(abs(lam))) / a:.5f} 1/nm")
print(f"kappa at midgap = {decay_per_cell(0, D, *plus) / a:.5f} 1/nm")
print(f"transmission decay 2 kappa = {2 * kappa:.4f} 1/nm")
print(f"decades lost per nm = {2 * kappa / np.log(10):.4f} 1/nm")
print(f"d(kappa)/dE = {slope_E / a:.4f} 1/(nm eV)")
print(f"b/a amplitude, state + = {ratios[0]:.4f} (no unit)")
print(f"b/a amplitude, state - = {ratios[1]:.4f} (no unit)")
print(f"Wannier shift, state + = {shift_plus * a:.5f} nm")
print(f"Wannier shift, state - = {shift_minus * a:.5f} nm")
print(f"electronic polarization, + = {pol_plus:.3f} uC/cm2")
print(f"electronic polarization, - = {pol_minus:.3f} uC/cm2")
for n in (4, 6, 8, 10):
    tp = np.exp(log_transmission(E, D, *plus, n, gl, gr))
    tm = np.exp(log_transmission(E, D, *minus, n, gl, gr))
    print(f"L = {n * a:.1f} nm: T+ = {tp:.4e}, T- = {tm:.4e}, "
          f"T+/T- = {tp / tm:.5f}")
print(f"thick-film limit of T+/T- = {limit_ratio:.5f} (no unit)")
print(f"film for neglected effects: L = {length:.1f} nm")
print(f"residual field = {field_MV_cm:.1f} MV/cm")
print(f"energy drop across film = {field_eV_nm * length:.3f} eV")
print(f"T+/T- with reversing field = {field_ratio:.4f} (no unit)")
print(f"state - with 10% less alternation: kappa = {kappa_uneven:.5f} 1/nm")
print(f"its T relative to full state - = {uneven_factor:.4f} (no unit)")
print(f"optical permittivity, rough = {eps_optical:.1f} (relative)")
print(f"image lowering at film centre = {image_shift:.4f} eV")
print(f"T+ factor if lowering were uniform = {image_factor:.4f} (no unit)")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"thermal smearing factor on T+ = {thermal_factor:.4f} (no unit)")
print(f"over-barrier Boltzmann factor = {emission:.3e} (no unit)")
print(f"transverse energy scale = {transverse_scale:.4f} eV")
print("checks complete")
```

Printed output:

```
cell length a = 0.40 nm
site energy D = 1.60 eV
strong, weak hopping = 1.50, 1.10 eV
energy from midgap E = 0.60 eV
contact widths left, right = 1.00, 0.20 eV
band edge = 1.6492 eV; gap = 3.2985 eV
barrier to upper band = 1.0492 eV
cosh(kappa a) = 1.71515 (no unit)
kappa a = 1.13418 (no unit)
kappa, state +, from site equations = 2.83544 1/nm
kappa, state -, from site equations = 2.83544 1/nm
kappa at midgap = 3.02238 1/nm
transmission decay 2 kappa = 5.6709 1/nm
decades lost per nm = 2.4628 1/nm
d(kappa)/dE = -0.6524 1/(nm eV)
b/a amplitude, state + = 0.5210 (no unit)
b/a amplitude, state - = 0.2807 (no unit)
Wannier shift, state + = -0.01181 nm
Wannier shift, state - = 0.01181 nm
electronic polarization, + = 5.911 uC/cm2
electronic polarization, - = -5.911 uC/cm2
L = 1.6 nm: T+ = 1.6988e-05, T- = 1.6035e-05, T+/T- = 1.05944
L = 2.4 nm: T+ = 1.8192e-07, T- = 1.7171e-07, T+/T- = 1.05944
L = 3.2 nm: T+ = 1.9481e-09, T- = 1.8388e-09, T+/T- = 1.05944
L = 4.0 nm: T+ = 2.0862e-11, T- = 1.9691e-11, T+/T- = 1.05944
thick-film limit of T+/T- = 1.05944 (no unit)
film for neglected effects: L = 2.4 nm
residual field = 1.0 MV/cm
energy drop across film = 0.240 eV
T+/T- with reversing field = 3.6121 (no unit)
state - with 10% less alternation: kappa = 2.81299 1/nm
its T relative to full state - = 1.1126 (no unit)
optical permittivity, rough = 5.0 (relative)
image lowering at film centre = 0.0832 eV
T+ factor if lowering were uniform = 1.5427 (no unit)
temperature = 300 K; kT = 0.02585 eV
thermal smearing factor on T+ = 1.0365 (no unit)
over-barrier Boltzmann factor = 2.363e-18 (no unit)
transverse energy scale = 0.3193 eV
checks complete
```
